# Width-normalised contact resistance from a Kelvin-probe profile of a transistor

## Question

An n-channel organic thin-film transistor has channel width $W=1.00$ mm and length $L=20$ µm. Its film is patterned to the width $W$. The source is grounded, the drain is positive, and the current $I=2.00$ µA is counted as a positive magnitude. A Kelvin-probe scan from source to drain, corrected as discussed in part (b), shows a potential step $\Delta V_S=0.30$ V at the source edge, $x=0$.

The gate insulator is silicon dioxide, 300 nm thick, with relative permittivity 3.9. The mobility is $\mu=0.10$ cm²/Vs, the gate overdrive is $V_{ov}=40$ V, and the temperature is 300 K. The drain contact has a width-normalised resistance $r_D=5.0$ kΩ cm.

(a) Find the resistance of the source contact. Show how it depends on $W$, and extract the width-normalised contact resistance $r_S$.

(b) The probe reads the potential plus a material offset, which is 0.40 V higher on the film than on the metal. How is the offset removed, and what would $r_S$ appear to be if it were left in?

(c) Derive the potential profile in the channel. Find the drain voltage and the share of it lost at the source.

(d) The probe has a Gaussian resolution of 0.20 µm (full width at half maximum). What is found if the step is read at $x=0$, or 1 µm inside the channel? How should it be read?

(e) The standard errors are 10 mV in $\Delta V_S$, 0.02 µA in $I$ and 0.01 mm in $W$, all independent. Find the error of $r_S$.

(f) Discuss a contact that is non-uniform along its width, a nonlinear contact, and long-range coupling to the probe. Compare the model with real devices.

## Model answers

### (a) The contact resistance

The whole current crosses the source contact, so its resistance is

$$R_S=\frac{\Delta V_S}{I}=\frac{0.30\ \text{V}}{2.00\times10^{-6}\ \text{A}}=150\ \text{kΩ}.$$

To find the dependence on width, divide the contact into strips of width $dy$, side by side. If the contact is uniform, a strip has resistance $r_S/dy$, which defines $r_S$: a narrower strip has a larger resistance. With the same drop across every strip, the currents add:

$$I=\int_0^W\frac{\Delta V_S}{r_S}\,dy=\frac{\Delta V_S\,W}{r_S}.$$

Solving for $r_S$ gives

$$r_S=\frac{\Delta V_S\,W}{I}=R_SW=(150\ \text{kΩ})(0.100\ \text{cm})=15.0\ \text{kΩ cm}.$$

In SI units this is 150 Ω m. The resistance is multiplied by the width, because a wider contact of the same quality has a smaller $R_S$. A two-dimensional resistor network of film and contacts, solved at fixed $r_S$ and drain voltage, gives $R_S=150$ kΩ for the full width and 300 kΩ for half of it, as the strip argument requires.

The result belongs to the source alone, at this gate bias and current. It is the ratio of total drop to total current, called the chord resistance.

### (b) Removing the material offset

Write the reading as $V_K(x)=V(x)+c(x)$, where $V$ is the potential caused by the drain bias and $c$ is the material offset. Take a second scan at zero drain voltage and the same gate voltage. Then $V=0$ everywhere and the reading is $c(x)$. If $c$ does not depend on drain bias and has not drifted between the scans,

$$V_K^{\text{biased}}(x)-V_K^{\text{unbiased}}(x)=V(x).$$

Without the subtraction, the apparent step is $0.30+0.40=0.70$ V, and

$$r_S^{\text{apparent}}=\frac{(0.70\ \text{V})(0.100\ \text{cm})}{2.00\times10^{-6}\ \text{A}}=35\ \text{kΩ cm}.$$

An offset of the opposite sign would lower the apparent value instead.

The probe senses electrostatic potential, whereas the current is driven by electrochemical potential. For electrons obeying Boltzmann statistics, the latter, expressed as a voltage, is $V-(k_BT/q)\ln n$ plus a constant, where $n$ is the electron density. The gate fixes the charge per area, which is proportional to $V_{ov}-V$. If the thickness of the electron layer is taken as constant, the bias therefore lowers $n$ at the source end of the channel by the factor $1-\Delta V_S/V_{ov}$. The electrochemical drop is therefore larger than the measured step by

$$-\frac{k_BT}{q}\ln\!\left(1-\frac{0.30}{40}\right)=0.19\ \text{mV},$$

which is negligible beside 0.30 V. In a classical accumulation layer, which thickens as its charge falls, the correction is about twice as large if the potential is taken at the insulator, and much smaller if it is taken at the top surface of the film, which the probe senses. It is negligible in either case.

### (c) The channel profile and the drain voltage

In the gradual-channel model, the mobile charge per area is $C(V_{ov}-V)$, where $C$ is the gate capacitance per area. Neglecting diffusion, the current per width is charge times mobility times field:

$$\frac{I}{W}=\mu C(V_{ov}-V)\frac{dV}{dx}.$$

The current is the same at every $x$, so the variables separate. Integrating from the channel side of the source contact, where $V=\Delta V_S$, gives

$$\int_{\Delta V_S}^{V(x)}(V_{ov}-V')\,dV'=\frac{Ix}{W\mu C}.$$

The left side equals $\tfrac12[(V_{ov}-\Delta V_S)^2-(V_{ov}-V)^2]$. Hence

$$(V_{ov}-V)^2=(V_{ov}-\Delta V_S)^2-\frac{2Ix}{W\mu C}.$$

The capacitance, permittivity over thickness, is $C=11.51$ nF/cm². At $x=L$ the last term is

$$\frac{2(2.00\times10^{-6}\ \text{A})(20\times10^{-4}\ \text{cm})}{(0.100\ \text{cm})(0.10\ \text{cm}^2/\text{Vs})(11.51\times10^{-9}\ \text{F/cm}^2)}=69.5\ \text{V}^2.$$

The root with $V<V_{ov}$ is the physical one, since the channel still holds electrons:

$$V(L)=40-\sqrt{39.7^2-69.5}=1.185\ \text{V}.$$

The drain contact adds $r_DI/W=0.100$ V, so $V_D=1.285$ V. Numerical integration of the channel equation, with this $V_D$ imposed and the current left unknown, returns 2.000 µA.

The source contact takes $0.30/1.285=23.3\,\%$ of the drain voltage. The channel itself takes $1.185-0.30=0.885$ V, or 69 %. If the whole of $V_D$ were assigned to the channel, the mobility inferred from the current would be too low by about this factor, 0.69, to leading order in $V/V_{ov}$.

Another measure of the contact is the channel length with the same resistance. For $V\ll V_{ov}$ the channel has sheet resistance $\rho=1/(\mu CV_{ov})$, so this length is $r_S/\rho=r_S\mu CV_{ov}=6.9$ µm. At fixed $r_S$ and overdrive, and at small drain voltage, a channel shorter than this would have less resistance than its source contact.

### (d) Reading a blurred step

Just inside the source edge, the slope is

$$V'(0)=\frac{I}{W\mu C(V_{ov}-\Delta V_S)}=43.8\ \text{mV/µm}.$$

A symmetric resolution function centred on the edge takes half its weight from the metal, at zero potential, and half from the channel. The step therefore contributes $\Delta V_S/2=150$ mV. The ramp adds a little: for a Gaussian of standard deviation $\sigma$, the mean of $V'(0)x$ over the positive side, with zero on the other, is

$$V'(0)\int_0^\infty \frac{x\,e^{-x^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,dx=\frac{V'(0)\,\sigma}{\sqrt{2\pi}}.$$

With $\sigma=0.20\ \text{µm}/\sqrt{8\ln2}=0.085$ µm this is 1.5 mV. The reading at the edge is thus 151.5 mV, giving an apparent $r_S$ of 7.6 kΩ cm, about half the true value.

At 1 µm inside, the blur no longer matters, but the reading includes channel drop: $0.300+0.044=0.344$ V, or 17.2 kΩ cm.

The remedy is to fit the profile away from both contacts, extrapolate the fit to $x=0$, and subtract the level of the source metal. A straight line is nearly sufficient. Its error follows from the curvature. Differentiating $V'=K/(V_{ov}-V)$, with $K=I/(W\mu C)$ constant, gives

$$V''=\frac{K\,V'}{(V_{ov}-V)^2}=\frac{(V')^2}{V_{ov}-V}>0.$$

The profile is convex. Near the source its quadratic part is $ax^2$, with $a=V''(0)/2=2.4\times10^{-5}$ V/µm². Suppose the fit omits one tenth of the channel at each end. The window then has centre $m=L/2$ and half-width $b=0.4L$. With $s=x-m$,

$$ax^2=a(s^2+2ms+m^2).$$

Over this symmetric window, the least-squares line through $s^2$ is its mean, $b^2/3$. The line fitted to $ax^2$ is therefore $a(b^2/3+2ms+m^2)$. At the source edge, $s=-m$, it equals $a(b^2/3-m^2)$, whereas $ax^2$ is zero there. The line falls short by

$$a\left(m^2-\frac{b^2}{3}\right)=aL^2\left(\frac14-\frac{0.16}{3}\right)=1.9\ \text{mV}.$$

This lowers $r_S$ by 0.1 kΩ cm, to 14.9 kΩ cm. A parabola removes most of the error. Applied to computed scans of this model device, with the stated blur and offset, parabolic extrapolation returns 5.0, 15.0 and 40.0 kΩ cm when those values are put in. These scans test the extraction within the model; they are not measurements.

### (e) The error of the result

Taking logarithms, $\ln r_S=\ln\Delta V_S+\ln W-\ln I$. For small errors,

$$\frac{\delta r_S}{r_S}=\frac{\delta\Delta V_S}{\Delta V_S}+\frac{\delta W}{W}-\frac{\delta I}{I}.$$

On squaring and averaging, the cross terms vanish because the errors are independent. The relative standard error is

$$\sqrt{\left(\frac{10}{300}\right)^2+\left(\frac{0.01}{1.00}\right)^2+\left(\frac{0.02}{2.00}\right)^2}=3.6\,\%.$$

Thus $r_S=15.0\pm0.5$ kΩ cm. The potential step dominates the error, so a better measurement of current or width would help little.

### (f) Limits of the extraction

**Non-uniform contact.** Let half the width have $r_1=10$ kΩ cm and the other half $r_2=20$ kΩ cm. If each patch is much wider than $L$, sideways current is unimportant away from their boundary. In the linear regime the local current per width is

$$J_i=\frac{V_D}{r_i+\rho L+r_D},\qquad \rho L=43.4\ \text{kΩ cm}.$$

One scan line sees the local drop $r_iJ_i$, but the ammeter gives the mean, $I/W=\bar J$. The extracted value is

$$\frac{r_iJ_i}{I/W}=r_i\frac{J_i}{\bar J}.$$

The denominators are 58.4 and 68.4 kΩ cm, so $J_1/\bar J=2(68.4)/(58.4+68.4)=1.079$ and $J_2/\bar J=0.921$. The lines read 10.8 and 18.4 kΩ cm. The resistor network, which allows sideways current, gives the same values to these digits. Scans at several positions along the width reveal such wide patches. Patches much narrower than $L$ give nearly equal readings, because sideways current evens out the potential along the contact edge.

**Nonlinear contact.** Suppose that $I=k(\Delta V_S)^2$, with $k$ constant. Then $\Delta V_S=\sqrt{I/k}$ and

$$W\frac{d\Delta V_S}{dI}=\frac{W}{2\sqrt{kI}}=\frac{W\Delta V_S}{2I}=7.5\ \text{kΩ cm}.$$

The differential value is half the chord value. Profiles at several drain voltages, taken at the same gate voltage, show whether one resistance describes the contact over that range.

**Long-range coupling.** Let 5 % of the signal be a Gaussian average with a full width at half maximum of 70 µm, a few times the channel length. The sharp step shrinks to 95 %, which alone would give 14.25 kΩ cm. The smooth background also rises slightly between the metal where the zero is read and the edge, and the computed scan gives 14.3 kΩ cm. Scaling the profile so that its metal-to-metal difference equals $V_D$ raises this to 14.8 kΩ cm. The correction is incomplete because the background also rises across the channel, so the metal-to-metal difference shrinks by less than the step does.

**Comparison with real devices.** The parameters are rough typical values for an organic film on oxidised silicon. A contact resistance of 15 kΩ cm is plausible for a plain metal contact, though good organic devices reach well below 1 kΩ cm. Real contacts often break the assumption of a constant resistance: $r_S$ can vary with gate voltage and current, and the quadratic law above shows a factor of two between two definitions at one operating point. Other effects are smaller here. A gate leakage of 10 nA, if wrongly counted as contact current, changes $r_S$ by 0.5 %, or 0.075 kΩ cm. For the heating at the contact, suppose that the power $I\Delta V_S=0.6$ µW is released over a strip 0.2 µm long and $W$ wide, and flows straight down through the oxide, whose thermal conductivity is about 1.4 W/(m K). The temperature rise, power times thickness over conductivity times area, is then below 1 mK. The oxide field, taken as overdrive over thickness, is 1.3 MV/cm, well below the rough breakdown field of 10 MV/cm.

## Table of computed values

```
Source drop: 0.30 V
Current: 2.00 uA
Channel width: 1.00 mm
Source resistance: 150.0 kohm
Width-normalised source resistance: 15.00 kohm cm
Same in SI: 150.0 ohm m
Network R_S, full width: 150.00 kohm
Network R_S, half width: 300.00 kohm
Channel length: 20.0 um
Oxide thickness: 300 nm
Oxide relative permittivity: 3.9 (no unit)
Mobility: 0.10 cm2/Vs
Gate overdrive: 40.0 V
Temperature: 300 K
Gate capacitance: 11.51 nF/cm2
Assumed drain contact: 5.0 kohm cm
Potential at channel end: 1.185 V
Drain voltage: 1.285 V
Current from device solution: 2.0000 uA
Source share of drain voltage: 23.3 %
Channel length of equal resistance: 6.91 um
Channel slope near source: 43.8 mV/um
Probe resolution (FWHM): 0.20 um
Film-metal offset: 0.40 V
Step, parabolic extrapolation: 0.3000 V
r_S, parabolic extrapolation: 15.001 kohm cm
Step, straight-line extrapolation: 0.2981 V
r_S, straight-line extrapolation: 14.903 kohm cm
Scan test: true 5.0, found 5.001 kohm cm
Scan test: true 15.0, found 15.001 kohm cm
Scan test: true 40.0, found 40.000 kohm cm
Faulty r_S, offset not subtracted: 35.00 kohm cm
Faulty r_S, read at the edge: 7.57 kohm cm
Faulty r_S, read 1 um inside: 17.19 kohm cm
Long-range signal fraction: 5.0 %
r_S with long-range coupling: 14.33 kohm cm
r_S after drain-voltage scaling: 14.84 kohm cm
Patch: true 10.0, line reads 10.79 kohm cm
Patch: true 20.0, line reads 18.42 kohm cm
Error of drop: 10.0 mV
Error of current: 0.02 uA
Error of width: 0.01 mm
Relative error of r_S: 3.62 %
Error of r_S, quadrature: 0.54 kohm cm
Error of r_S, sampling: 0.54 kohm cm
Differential r_S for I ~ V^2: 7.50 kohm cm
Assumed gate leakage: 10.0 nA
Leakage effect on r_S: 0.075 kohm cm
Electrochemical correction: 0.19 mV
Contact heating estimate: 0.64 mK
Oxide field: 1.33 MV/cm
```
